# Dissociative sticking of oxygen with strong repulsion between adsorbed atoms: verification in Python

```python
"""Two-site dissociative sticking on a lattice with neighbour repulsion.

Result under test: if a molecule sticks only on an empty neighbour pair,
the relative sticking S equals the empty-pair probability P00.  In the
quasi-chemical approximation (QCA)
    S = 1 - theta - 2 theta (1-theta) / (1+b),
    b = sqrt(1 - 4 theta (1-theta) (1-B)),  B = exp(-w/kT),
which is (1-theta)^2 for w = 0 and 1 - 2 theta for w -> infinity
below half coverage.
The QCA here is uniform: both sublattices have the same coverage.  It leaves
out checkerboard order, so with strong repulsion it gives too large a P11 on
the square lattice, in the example below by a factor of several hundred at
half coverage.
theta: coverage; w: repulsion per occupied neighbour pair; z: neighbours
per site; P11, P01, P00: pair probabilities (P01 for one orientation).
f: Boltzmann factor of one outer neighbour acting on the landing molecule.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse.linalg import eigsh


def qca_pairs(theta, B):
    b = np.sqrt(max(0.0, 1 - 4 * theta * (1 - theta) * (1 - B)))
    p01 = 2 * theta * (1 - theta) / (1 + b)
    return 1 - theta - p01, p01, theta - p01


def qca_landing(theta, B, z, f):
    p00, p01, _ = qca_pairs(theta, B)
    return p00 * (1 - p01 / (1 - theta) * (1 - f)) ** (2 * (z - 1))


def minimised_p11(theta, B):
    """Minimise the part of the pair free energy that depends on P11."""
    def free_energy(p11):
        p01, p00 = theta - p11, 1 - 2 * theta + p11
        return (-p11 * np.log(B) + p11 * np.log(p11)
                + 2 * p01 * np.log(p01) + p00 * np.log(p00))
    low = max(0.0, 2 * theta - 1) + 1e-13
    return minimize_scalar(free_energy, bounds=(low, theta - 1e-13),
                           method="bounded", options={"xatol": 1e-11}).x


def chain_exact(activity, B, f):
    """Infinite chain: coverage, P00, and P00 weighted by outer atoms."""
    r = np.sqrt(activity)
    T = np.array([[1.0, r], [r, activity * B]])
    vals, vecs = np.linalg.eigh(T)
    lam, v = vals[-1], np.abs(vecs[:, -1])
    p00 = v[0] ** 2 * T[0, 0] / lam
    side = sum(v[a] * T[a, 0] * f ** a for a in (0, 1))
    return v[1] ** 2, p00, side ** 2 * T[0, 0] / lam ** 3


def tree_exact(activity, B, z, f):
    """Uniform solution in the interior of an infinite tree."""
    def branch(R):
        return (1 + B * R) / (1 + R)
    R = brentq(lambda x: x - activity * branch(x) ** (z - 1),
               0, activity + 1, xtol=1e-14)
    odds = activity * branch(R) ** z
    p00 = 1 / (1 + 2 * R + B * R * R)
    outer = ((1 + f * R) / (1 + R)) ** (2 * (z - 1))
    return odds / (1 + odds), p00, p00 * outer


def square_strip(target, L, B, B_diag=1.0, f=1.0):
    """Infinitely long periodic square strip of width L, by transfer matrix."""
    s = np.arange(2 ** L)
    pop = np.array([bin(i).count("1") for i in s])
    rot = ((s << 1) | (s >> (L - 1))) & (2 ** L - 1)
    coupling = np.power(float(B), pop[s[:, None] & s[None, :]])
    if B_diag != 1.0:
        diagonal = (pop[s[:, None] & rot[None, :]]
                    + pop[rot[:, None] & s[None, :]])
        coupling = coupling * np.power(B_diag, diagonal)
    row = np.power(float(B), pop[s & rot])

    def solve(mu):
        half = np.sqrt(row) * np.exp(0.5 * mu * pop)
        T = half[:, None] * coupling * half[None, :]
        lam, vec = eigsh(T, k=1, which="LA", v0=np.ones(len(s)))
        v = np.abs(vec[:, 0])
        return T, lam[0], v, np.sum(v * v * pop) / L

    mu = brentq(lambda m: solve(m)[3] - target, -6, 16, xtol=1e-10)
    T, lam, v, theta = solve(mu)
    along_row = np.sum(v * v * (L - pop[s | rot])) / L
    both_empty = L - pop[s[:, None] | s[None, :]]
    across = v @ ((T * both_empty) @ v) / (lam * L)
    bit = [(s >> j) & 1 for j in range(4)]
    u = T @ (np.power(f, bit[1] + bit[2]) * v) / lam
    empty = (bit[1] + bit[2] == 0) * np.power(f, bit[0] + bit[3])
    return theta, 0.5 * (along_row + across), np.sum(empty * u * u)


def immobile_pairs(target, size, rng):
    """Land pairs that never move; return the final empty-pair fraction."""
    occ = np.zeros((size, size), dtype=bool)
    atoms = 0
    while atoms < target * size * size:
        x, y, d = rng.integers(size), rng.integers(size), rng.integers(2)
        x2, y2 = (x + d) % size, (y + 1 - d) % size
        if not occ[x, y] and not occ[x2, y2]:
            occ[x, y] = occ[x2, y2] = True
            atoms += 2
    return 0.5 * sum(np.mean(~occ & ~np.roll(occ, 1, axis=a)) for a in (0, 1))


# Closed form against minimisation and exactly solvable lattices
worst_min = 0.0
for theta in (0.1, 0.3, 0.5, 0.7):
    for B in (1.0, 0.3, 0.01):
        worst_min = max(worst_min, abs(minimised_p11(theta, B)
                                       - qca_pairs(theta, B)[2]))
assert worst_min < 1e-6
worst_lattice = 0.0
for activity in (0.2, 1.5, 20.0):
    for B in (1.0, 0.3, 0.01, 0.0):
        for z, data in ((2, chain_exact(activity, B, 0.6)),
                        (4, tree_exact(activity, B, 4, 0.6))):
            theta, p00, landing = data
            worst_lattice = max(worst_lattice,
                                abs(p00 - qca_pairs(theta, B)[0]),
                                abs(landing - qca_landing(theta, B, z, 0.6)))
assert worst_lattice < 1e-7

# Small-B behaviour, checked by minimisation
B_small = 1e-4
away = minimised_p11(0.3, B_small) / (B_small * 0.3 ** 2 / (1 - 0.6))
half_formula = np.sqrt(B_small) / (2 * (1 + np.sqrt(B_small)))
assert abs(away - 1) < 0.01
assert abs(minimised_p11(0.5, B_small) - half_formula) < 1e-6

# Worked example: rough round parameters, model square lattice
spacing_nm, w_eV, T_surface, T_gas = 0.28, 0.20, 500.0, 300.0
pressure_torr, s0, theta_x, z = 1e-8, 0.5, 0.4, 4
w_diag_eV, alpha = 0.05, 0.1
hop_eV, desorb_eV, attempt = 0.8, 2.5, 1e13
kT = const.k * T_surface / const.e
B = np.exp(-w_eV / kT)
B_diag = np.exp(-w_diag_eV / kT)
f = np.exp(-alpha * w_eV / kT)

# Direct counts on the square lattice
ideal = square_strip(theta_x, 8, 1.0)
hard = square_strip(theta_x, 8, 0.0)
hard_diag = square_strip(theta_x, 8, 0.0, B_diag)
hard_low = square_strip(0.2, 8, 0.0)
assert abs(ideal[1] - (1 - ideal[0]) ** 2) < 1e-7
for case in (hard, hard_diag, hard_low):
    assert abs(case[1] - (1 - 2 * case[0])) < 1e-7
strip8 = square_strip(theta_x, 8, B, 1.0, f)
strip10 = square_strip(theta_x, 10, B, 1.0, f)
with_diag = square_strip(theta_x, 8, B, B_diag)
S_qca = qca_pairs(theta_x, B)[0]
assert abs(strip10[1] - strip8[1]) < 0.003
assert abs(strip10[2] - strip8[2]) < 0.02
assert abs(strip10[1] - S_qca) < 0.02
assert strip10[2] < strip10[1] < (1 - theta_x) ** 2

# Immobile pairs do not follow either equilibrium limit
rng = np.random.default_rng(7)
runs = [immobile_pairs(theta_x, 120, rng) for _ in range(5)]
S_immobile, error_immobile = np.mean(runs), np.std(runs, ddof=1) / np.sqrt(5)
assert S_immobile - 5 * error_immobile > (1 - theta_x) ** 2

# Triangular lattice: largest coverage without occupied neighbours
cells = list(itertools.product(range(3), repeat=2))
bonds = [(3 * x + y, 3 * ((x + dx) % 3) + (y + dy) % 3)
         for x, y in cells for dx, dy in ((1, 0), (0, 1), (1, -1))]
allowed = [c for c in itertools.product((0, 1), repeat=9)
           if not any(c[i] and c[j] for i, j in bonds)]
fullest = max(allowed, key=sum)
tri_max = sum(fullest) / 9
tri_empty = np.mean([not fullest[i] and not fullest[j] for i, j in bonds])
assert abs(tri_max - 1 / 3) < 1e-12
assert abs(tri_empty - (1 - 2 * tri_max)) < 1e-12

# Uptake times: quadrature against the closed forms
mass = 31.998 * const.atomic_mass
pressure = pressure_torr * const.torr
flux = pressure / np.sqrt(2 * np.pi * mass * const.k * T_gas)
F = flux * (spacing_nm * 1e-9) ** 2


def uptake_time(theta, factor):
    return quad(lambda q: 1 / (2 * s0 * F * qca_pairs(q, factor)[0]),
                0, theta)[0]


t_ideal = theta_x / (1 - theta_x) / (2 * s0 * F)
t_hard = -np.log(1 - 2 * theta_x) / (4 * s0 * F)
t_finite = uptake_time(theta_x, B)
assert abs(uptake_time(theta_x, 1.0) / t_ideal - 1) < 1e-7
assert abs(uptake_time(theta_x, 0.0) / t_hard - 1) < 1e-7
assert t_ideal < t_finite < t_hard

# Most crowded landing pair allowed among mutually separated old atoms
outer = [(-1, 0), (2, 0), (0, 1), (1, 1), (0, -1), (1, -1)]
crowd = max(len(c) for n in range(7) for c in itertools.combinations(outer, n)
            if all(abs(a[0] - b[0]) + abs(a[1] - b[1]) != 1
                   for a, b in itertools.combinations(c, 2)))
hop_rate = attempt * np.exp(-hop_eV / kT)
desorb_rate = attempt * np.exp(-desorb_eV / kT)
crowded_eV = desorb_eV - (crowd + 1) * w_eV
crowded_rate = attempt * np.exp(-crowded_eV / kT)
assert hop_rate > 1e4 * F and hop_rate > 1e4 * crowded_rate
assert desorb_rate < 1e-4 * F

print(f"QCA minus minimisation, largest P11 difference: {worst_min:.1e}")
print(f"QCA minus chain/tree, largest difference: {worst_lattice:.1e}")
print(f"Small-B P11 / leading term (theta 0.3, B 1e-4): {away:.5f}")
print(f"Site spacing: {spacing_nm:.2f} nm; neighbours z: {z}")
print(f"Neighbour repulsion w: {w_eV:.2f} eV")
print(f"Surface temperature: {T_surface:.0f} K; gas: {T_gas:.0f} K")
print(f"O2 pressure: {pressure_torr:.1e} Torr; s0: {s0:.2f}")
print(f"kT at surface: {kT:.5f} eV; w/kT: {w_eV/kT:.3f}; B: {B:.5f}")
print("theta   S ideal   S hard    S finite-w QCA   P11 QCA (uniform)")
for theta in (0.1, 0.2, 0.3, 0.4, 0.5):
    p00, _, p11 = qca_pairs(theta, B)
    print(f"{theta:.1f}     {qca_pairs(theta, 1.0)[0]:.4f}    "
          f"{qca_pairs(theta, 0.0)[0]:.4f}    {p00:.5f}          {p11:.5f}")
print(f"The following S values are at theta = {theta_x:.1f}")
print(f"Hard square strip, counted S: {hard[1]:.6f}")
print(f"Hard strip with diagonal repulsion, S: {hard_diag[1]:.6f}")
print(f"Finite-w strip, width 10, S: {strip10[1]:.5f}")
print(f"Shift of S, width 8 to 10: {strip10[1]-strip8[1]:+.1e}")
print(f"Diagonal repulsion: {w_diag_eV:.2f} eV")
print(f"Finite-w strip with diagonal repulsion, width 8, S: {with_diag[1]:.5f}")
print(f"Immobile pairs, S: {S_immobile:.4f} +/- {error_immobile:.4f}")
print(f"Transition state feels fraction alpha of w: {alpha:.2f}; f: {f:.4f}")
print(f"  S from QCA: {qca_landing(theta_x, B, z, f):.4f}")
print(f"  S from strip, width 10: {strip10[2]:.4f}")
print(f"  Shift, width 8 to 10: {strip10[2]-strip8[2]:+.1e}")
print(f"  S from QCA at theta 0.1: {qca_landing(0.1, B, z, f):.4f}")
print(f"Triangular lattice, maximum coverage: {tri_max:.4f}")
print(f"  Empty-pair fraction there: {tri_empty:.4f}")
print(f"O2 flux: {flux*1e-4:.3e} per cm2 per s")
print(f"Impacts per site F: {F:.4e} per s")
print(f"Time to theta {theta_x:.1f}, ideal: {t_ideal:.1f} s")
print(f"Time to theta {theta_x:.1f}, hard: {t_hard:.1f} s")
print(f"Time to theta {theta_x:.1f}, finite-w QCA: {t_finite:.1f} s")
print(f"Time ratio hard/ideal: {t_hard/t_ideal:.4f}")
print(f"Attempt rate: {attempt:.1e} per s; hop barrier: {hop_eV:.2f} eV")
print(f"Hop rate: {hop_rate:.2e} per s; hops per impact: {hop_rate/F:.2e}")
print(f"Pair desorption barrier, from separated atoms: {desorb_eV:.2f} eV")
print(f"Pair desorption rate with this barrier: {desorb_rate:.2e} per s")
print(f"Most outer atoms around a landing pair: {crowd}")
print(f"Crowded pair barrier: {crowded_eV:.2f} eV")
print(f"Crowded pair desorption rate: {crowded_rate:.2e} per s")
print("tests ok")
```

Running it gives:

```
QCA minus minimisation, largest P11 difference: 3.7e-09
QCA minus chain/tree, largest difference: 8.9e-16
Small-B P11 / leading term (theta 0.3, B 1e-4): 0.99980
Site spacing: 0.28 nm; neighbours z: 4
Neighbour repulsion w: 0.20 eV
Surface temperature: 500 K; gas: 300 K
O2 pressure: 1.0e-08 Torr; s0: 0.50
kT at surface: 0.04309 eV; w/kT: 4.642; B: 0.00964
theta   S ideal   S hard    S finite-w QCA   P11 QCA (uniform)
0.1     0.8100    0.8000    0.80012          0.00012
0.2     0.6400    0.6000    0.60064          0.00064
0.3     0.4900    0.4000    0.40213          0.00213
0.4     0.3600    0.2000    0.20718          0.00718
0.5     0.2500    0.0000    0.04470          0.04470
The following S values are at theta = 0.4
Hard square strip, counted S: 0.200000
Hard strip with diagonal repulsion, S: 0.200000
Finite-w strip, width 10, S: 0.20052
Shift of S, width 8 to 10: -2.7e-05
Diagonal repulsion: 0.05 eV
Finite-w strip with diagonal repulsion, width 8, S: 0.20938
Immobile pairs, S: 0.3991 +/- 0.0006
Transition state feels fraction alpha of w: 0.10; f: 0.6286
  S from QCA: 0.0389
  S from strip, width 10: 0.0663
  Shift, width 8 to 10: -5.2e-06
  S from QCA at theta 0.1: 0.6216
Triangular lattice, maximum coverage: 0.3333
  Empty-pair fraction there: 0.3333
O2 flux: 3.585e+12 per cm2 per s
Impacts per site F: 2.8109e-03 per s
Time to theta 0.4, ideal: 237.2 s
Time to theta 0.4, hard: 286.3 s
Time to theta 0.4, finite-w QCA: 284.0 s
Time ratio hard/ideal: 1.2071
Attempt rate: 1.0e+13 per s; hop barrier: 0.80 eV
Hop rate: 8.64e+04 per s; hops per impact: 3.07e+07
Pair desorption barrier, from separated atoms: 2.50 eV
Pair desorption rate with this barrier: 6.33e-13 per s
Most outer atoms around a landing pair: 4
Crowded pair barrier: 1.50 eV
Crowded pair desorption rate: 7.60e-03 per s
tests ok
```
